Spherical and cubic parts of the Luttinger Hamiltonian, and silicon's place

In a three-level k·p model the heavy hole is 2.5 times heavier along [111] than along [100] in silicon, and 2.3 times in GaAs. By this measure the two valence bands are about equally far from isotropic. Yet in the same model the cubic part of the Hamiltonian supplies about 20 % of the mean-square splitting between heavy and light holes in silicon, and 2 % in GaAs. Both facts follow from separating the Luttinger Hamiltonian into tensors of definite rank and asking which conduction levels feed each part.

**Assumptions and conventions**

The valence-band top at k = 0 is a fourfold level with J = 3/2. There is no magnetic field, so the components of k commute, and no strain. Terms linear in k, which spin-orbit coupling permits in crystals without inversion symmetry, are dropped. Hole energies are small compared with the spin-orbit splitting, so the J = 1/2 states do not mix in. They are counted positive, in units of ħ²/2m0; an energy ck² then means a mass m0/c. With {A,B} = (AB + BA)/2, the Luttinger Hamiltonian is

H = (γ1 + 5γ2/2)k² − 2γ2 Σ_i k_i²J_i² − 4γ3 Σ_{i<j} k_i k_j {J_i,J_j}.

Define two symmetric traceless tensors, with J² = 15/4:

P_ij = 3k_i k_j − δ_ij k²,  J_ij = 3{J_i,J_j} − δ_ij J².

For either tensor X the spherical components are

X_0 = √(3/2) X_zz,  X_±1 = ∓(X_xz ± iX_yz),  X_±2 = (X_xx − X_yy)/2 ± iX_xy.

P:J = Σ_ij P_ij J_ij is the full contraction. T_M is component M of the rank-4 Clebsch-Gordan product of P and J.

**Theorem.** Under these assumptions

H = γ1[k² − (μ/9) P:J + (δ/9)(T_4 + (√70/5)T_0 + T_−4)],

μ = (6γ3 + 4γ2)/(5γ1),  δ = (γ3 − γ2)/γ1.

The μ term is unchanged when k and J are rotated together through any angle. The δ term has rank 4 and is unchanged under the rotations of the cube.

**Lemma 1 (tensor form).** Let D = Σ_i P_ii J_ii and O = Σ_{i≠j} P_ij J_ij. Then

H = γ1k² − (2/9)(γ2 D + γ3 O).

*Proof.* Multiply out the diagonal products and sum over i:

D = Σ_i (3k_i² − k²)(3J_i² − J²)
= 9Σ_i k_i²J_i² − 3k²J² − 3k²J² + 3k²J²
= 9Σ_i k_i²J_i² − (45/4)k².

Hence −(2/9)γ2D = −2γ2Σ_i k_i²J_i² + (5/2)γ2k². Each pair i<j occurs twice in O, so O = 18Σ_{i<j} k_i k_j{J_i,J_j}, and −(2/9)γ3O gives the coefficient −4γ3. ∎

**Lemma 2 (one cubic invariant beyond the scalar).** Among the products of P and J, cubic symmetry allows one invariant of rank 0, one of rank 4, and none of ranks 1, 2 and 3.

*Proof.* Two rank-2 tensors couple to ranks L = 0, 1, 2, 3, 4, once each. The number of invariants in rank L is the average over the 24 cube rotations of the character Σ_m cos(mθ), with m from −L to L. For θ = 0 (1 rotation), 120° (8), 180° (9) and 90° (6), the sums are

L = 0: 1 + 8 + 9 + 6 = 24
L = 1: 3 + 0 − 9 + 6 = 0
L = 2: 5 − 8 + 9 − 6 = 0
L = 3: 7 + 8 − 9 − 6 = 0
L = 4: 9 + 0 + 9 + 6 = 24.

Division by 24 gives the statement. Inversion adds no condition, because P and J_ij are both even. ∎

The scalar is P:J = D + O. Being cubic invariants, D and O must be combinations of this scalar and one rank-4 invariant, which the next lemma identifies.

**Lemma 3 (the rank-4 invariant).**

T_4 + (√70/5)T_0 + T_−4 = (2/5)(3D − 2O).

*Proof.* The component T_4 is P_2J_2, and T_−4 is P_−2J_−2. For T_0, lower the product of two top states |2,2⟩|2,2⟩ four times. Lowering one top state n times gives n!√C(4,n) |2,2−n⟩, where C is the binomial coefficient. The binomial expansion of the fourth power of the total lowering operator then gives

Σ_n C(4,n) n!(4−n)! √[C(4,n)C(4,4−n)] |2,2−n⟩|2,n−2⟩ = 4! Σ_n C(4,n) |2,2−n⟩|2,n−2⟩.

The coefficients are in the ratio 1:4:6:4:1, and their squares sum to 70. Therefore

T_0 = [P_2J_−2 + P_−2J_2 + 4(P_1J_−1 + P_−1J_1) + 6P_0J_0]/√70.

Write d_X = (X_xx − X_yy)/2. From the definitions of the components,

P_2J_2 + P_−2J_−2 = 2d_P d_J − 2P_xyJ_xy
P_2J_−2 + P_−2J_2 = 2d_P d_J + 2P_xyJ_xy
P_1J_−1 + P_−1J_1 = −2(P_xzJ_xz + P_yzJ_yz)
P_0J_0 = (3/2)P_zzJ_zz.

Since (√70/5)T_0 is one fifth of the bracket above, the left side of the lemma becomes

(12/5)d_P d_J + (9/5)P_zzJ_zz − (8/5)(P_xyJ_xy + P_xzJ_xz + P_yzJ_yz).

Tracelessness gives X_xx + X_yy = −X_zz, so D = (3/2)P_zzJ_zz + 2d_P d_J. Also O = 2(P_xyJ_xy + P_xzJ_xz + P_yzJ_yz). The expression is thus (6/5)D − (4/5)O. ∎

**Proof of the theorem.** Seek A and B such that

γ2D + γ3O = A(D + O) + B(3D − 2O).

Comparing coefficients gives γ2 = A + 3B and γ3 = A − 2B, hence

B = −(γ3 − γ2)/5,  A = (2γ2 + 3γ3)/5.

Insert this in Lemma 1:

H = γ1k² − (2A/9) P:J + (γ3 − γ2)/9 · (2/5)(3D − 2O).

The second term equals −γ1(μ/9)P:J if μ = 2A/γ1 = (4γ2 + 6γ3)/(5γ1). By Lemma 3 the third equals the δ term if γ1δ = γ3 − γ2. ∎

**Remark.** Averaging H over all joint rotations of k and J removes the rank-4 term, since a nonzero rank contains no invariant. The μ term is therefore the rotational average of the anisotropic part of H. This fixes the weights 6 and 4 in μ: five tensor components split into three governed by γ3 and two governed by γ2. The separation and this average were both tested numerically, with agreement to rounding error.

**How large is the cubic part?**

Comparing δ with μ needs a measure tied to energies.

**Proposition 1.** With U = k_x²k_y² + k_y²k_z² + k_z²k_x², the hole energies are

E± = γ1k² ± s,  s² = 4γ2²k⁴ + 12(γ3² − γ2²)U,

each twofold degenerate. The average of s² over directions of k is

⟨s²⟩ = γ1²(μ² + 24δ²/25)k⁴.

*Proof.* Order the states m = 3/2, 1/2, −1/2, −3/2 and regard them as pairs (upper, lower half) ⊗ (first, second member). With Pauli matrices σ, the elements of J_z and J_± give

J_zz = 3 σz⊗σz,
d_J = c σx⊗1,  J_xy = c σy⊗1,
J_xz = c σz⊗σx,  J_yz = c σz⊗σy,  c = 3√3/2.

For instance, J_+² has elements 2√3 and d_J = (3/4)(J_+² + J_−²), so c = (3/4)·2√3. The five Pauli products square to 1 and anticommute in pairs. When H − γ1k² is squared, the cross terms cancel and a multiple of the unit matrix remains. Lemma 1, with D and O written as in Lemma 3, gives

s² = (4/81)[γ2²((81/4)P_zz² + 27d_P²) + 27γ3²(P_xy² + P_xz² + P_yz²)].

Now d_P = (3/2)(k_x² − k_y²) and P_xy = 3k_xk_y, so

s² = γ2²[(2k_z² − k_x² − k_y²)² + 3(k_x² − k_y²)²] + 12γ3²U.

The square bracket expands to 4(k_x⁴ + k_y⁴ + k_z⁴ − U) = 4(k⁴ − 3U), which is the stated s². The traceless matrix H − γ1k² has eigenvalues +s and −s, twice each.

For a unit vector n, ⟨n_x⁴⟩ = 1/5. Averaging (n_x² + n_y² + n_z²)² = 1 gives 3/5 + 6⟨n_x²n_y²⟩ = 1, so ⟨n_x²n_y²⟩ = 1/15 and ⟨U⟩ = k⁴/5. Hence

⟨s²⟩ = (4/5)(2γ2² + 3γ3²)k⁴.

Substitute γ2 = A + 3B and γ3 = A − 2B. The cross terms 12AB and −12AB cancel, leaving 4(A² + 6B²)k⁴. With A = γ1μ/2 and B = −γ1δ/5 this is the second claim. ∎

In this average over directions the two parts add without interference, although in a single direction they can reinforce or oppose each other. The cubic share of the mean-square half-splitting is therefore

w = (24δ²/25)/(μ² + 24δ²/25).

It vanishes for γ3 = γ2. For γ2 = 0 and γ3 > 0 one has δ/μ = 5/6 and w = 2/5; the splitting then vanishes along [100], where U = 0, because the cubic part cancels the spherical part there.

**Which conduction levels produce μ and δ?**

The theorem holds for any γ1, γ2, γ3 and cannot single out a material. A microscopic model is needed. Let the orbital valence states be x, y, z, and keep three conduction levels at k = 0: an s-like singlet, a p-like triplet and a d-like doublet, at heights E_s, E_p, E_d above the valence top. Tetrahedral symmetry fixes the form of their k·p matrix elements with the valence states (x, y, z), once phases are absorbed in the conduction states:

s: √E_P (k_x, k_y, k_z)
p, x′: √E_Q (0, k_z, k_y), and cyclically for y′, z′
d: √(E_R/2)(−k_x, −k_y, 2k_z) and √(3E_R/2)(k_x, −k_y, 0).

E_P, E_Q and E_R are coupling energies. Define the strengths a = E_P/E_s, h = E_Q/E_p, g = E_R/E_d.

**Proposition 2.** To second order in k, with spin-orbit coupling kept in the valence level alone,

γ1 = −1 + (a + 2g + 2h)/3,  γ2 = (a + 2g − h)/6,  γ3 = (a − g + h)/6.

*Proof.* Second-order perturbation theory lowers the electron energy of the valence states, and so raises the hole energy, by products of matrix elements divided by level height. The free-electron term enters the hole energy as −k². The diagonal elements are αk_i² + β(k² − k_i²) and the off-diagonal ones κk_ik_j, with

α = a + 2g − 1,  β = h − 1,  κ = a − g + h.

For example, the doublet contributes g(1/2 + 3/2) = 2g to xx and g(1/2 − 3/2) = −g to xy.

For orbital angular momentum 1, L_i² = 1 − |i⟩⟨i| and {L_i,L_j} = −(|i⟩⟨j| + |j⟩⟨i|)/2 for i ≠ j. The hole matrix is therefore

αk² − (α − β)Σ_i k_i²L_i² − 2κΣ_{i<j} k_ik_j{L_i,L_j}.

Within J = 3/2 the rank-2 tensors of L and J are proportional. In the state m = 3/2, L_z² − 2/3 = 1/3 while J_z² − 5/4 = 1, so the factor is 1/3. Thus L_i² becomes J_i²/3 + 1/4, and {L_i,L_j} becomes {J_i,J_j}/3. Comparison with H gives

2γ2 = (α − β)/3,  4γ3 = 2κ/3,  γ1 + 5γ2/2 = (3α + β)/4.

The last relation yields γ1 = (3α + β)/4 − 5(α − β)/12 = (α + 2β)/3. Inserting α, β, κ completes the proof. ∎

The formulas were tested against diagonalization of the full 18-state k·p matrix, including the split-off band, close to k = 0. With ħ²k²/2m0 = 10⁻⁷ eV and a valence spin-orbit splitting of 0.3 eV for both sets of levels, the largest deviation of a hole energy coefficient was 3·10⁻⁵ in units of ħ²/2m0. The deviation grows with k² and as the splitting is reduced.

**Corollary.**

γ1δ = (2h − 3g)/6,  γ1μ = (5a + g + h)/15,

δ/μ = 5(2h − 3g)/[2(5a + g + h)].

The first relation is γ3 − γ2. The second is (6γ3 + 4γ2)/5 = (10a + 2g + 2h)/30. The s-like strength a has dropped out of γ1δ for a geometrical reason: its contribution to the hole matrix, a k_ik_j, keeps its form under every joint rotation of k and the orbitals, so it can feed the spherical part alone. The p-like and d-like levels carry the cubic axes in their matrix elements, and they oppose each other in δ. If 2h = 3g, the band is spherical to this order.

As E_s falls and a grows, δ/μ tends to zero and μ tends to 1. A low s-like level hides the cubic term beneath a large spherical one; a high s-like level exposes it.

**Silicon and GaAs**

The level heights below are rough sizes, and both crystals share round coupling energies E_P = 20 eV, E_Q = 15 eV, E_R = 8 eV. The resulting γ are model values. They leave out further remote levels and spin-orbit coupling in the conduction levels.

For silicon, E_s, E_p, E_d are roughly 4, 3.4 and 9 eV, so a = 20/4 = 5.00, h = 15/3.4 = 4.41, g = 8/9 = 0.89, and

γ1 = −1 + (5.00 + 1.78 + 8.82)/3 = 4.20
γ2 = (5.00 + 1.78 − 4.41)/6 = 0.39
γ3 = (5.00 − 0.89 + 4.41)/6 = 1.42
μ = (6·1.42 + 4·0.39)/(5·4.20) = 0.48
δ = (1.42 − 0.39)/4.20 = 0.24.

For GaAs, with levels at roughly 1.5, 4.5 and 9 eV, a = 13.3, h = 3.33 and g = 0.89. The same steps give γ1 = 6.26, γ2 = 1.96, γ3 = 2.63, μ = 0.76 and δ = 0.11.

The ratio δ/μ is 0.51 in silicon and 0.14 in GaAs, and w is 20 % against 2 %. The difference γ3 − γ2 changes much less, from 1.03 to 0.67. Commonly quoted measured parameters (γ1, γ2, γ3 near 4.29, 0.34, 1.45 for silicon and 6.98, 2.06, 2.93 for GaAs) give w of about 23 % and 3 % and γ3 − γ2 of about 1.1 and 0.9. The model has the right trend, but its GaAs values are 5 to 10 % low and it overstates the drop in γ3 − γ2. In this model the cubic part is thus relatively much stronger in silicon than in GaAs.

Exchanging one level at a time separates the causes. Silicon with the s-like level of GaAs has w = 4 %; with the p-like level of GaAs instead, w = 10 %. With these inputs the high s-like level is the larger cause, and the low p-like level, which raises h, also contributes.

Since the inputs are rough, each coupling and level was set 10 % higher or lower, in all combinations. The cubic share then runs from about 7 to 39 % for silicon and from about 0.4 to 6 % for GaAs. The size of w is thus poorly fixed. The order of the two crystals survives in every combination tried, but narrowly: if the inputs of the two crystals are changed independently by 12 %, the two ranges already overlap.

**Remark (why the heavy-hole mass does not tell them apart).** Along [100], U = 0 and s = 2|γ2|k²; along [111], U = k⁴/3 and s = 2|γ3|k². In both crystals γ2 and γ3 are positive, also after the 10 % changes of the inputs. The inverse heavy-hole masses, in units of 1/m0, are

[100]: γ1 − 2γ2 = h − 1
[111]: γ1 − 2γ3 = h/3 + g − 1.

The strength a cancels in both. Along these axes the heavy hole is built from orbitals perpendicular to k, which the s-like level does not touch. This needs γ2 > 0 and γ3 > 0. If a + 2g < h, then γ2 is negative, the two bands exchange roles along [100], and the heavy-hole mass there does depend on a. The mass ratio is 3.41/1.36 = 2.5 in silicon and 2.33/1.00 = 2.3 in GaAs. The large difference in a between the crystals has no effect on it. The difference in h remains, but the ratio responds to it only weakly here: at g = 0.89 it rises from 2.3 to 2.5 as h goes from 3.33 to 4.41. The near equality noted at the start still depends on the inputs. Changing the couplings and levels by 10 %, as above, moves the ratio between about 2.0 and 2.9 in silicon and between about 1.7 and 2.8 in GaAs. The light hole does contain a: its inverse masses are γ1 + 2γ2 and γ1 + 2γ3, and the ratio of its two masses is 1.41 in silicon but 1.13 in GaAs. A small δ/μ therefore does not guarantee a nearly isotropic heavy hole: when μ is close to 1, the heavy-hole energy is a small difference of large terms, and even a small δ can show up strongly in it.

**Remark (limits of the claim).** Nothing here makes silicon unique. Within the model, any crystal in which a does not much exceed h, and 2h is well above 3g, has a large δ/μ. The fourfold description also has a narrower range in silicon, whose valence spin-orbit splitting is roughly 0.04 eV against 0.3 eV in GaAs. In general the J = 1/2 band already matters at hole energies well below that splitting, and the dispersion then depends on the splitting as well as on γ1, μ and δ. The effect depends on direction. Along [100] and [111] symmetry keeps the heavy hole from mixing with J = 1/2. Along [110], with splittings of 0.044 and 0.34 eV, the mixing lowers the model heavy-hole energy in silicon by about 23 % where the fourfold description gives 10 meV and by about 43 % where it gives 26 meV, against 3 % and 7 % in GaAs. For silicon at room temperature the fourfold description is therefore not adequate.

The numerical output below lists the main model values, most of them with more digits, and the test errors.

Numbers as computed

```
cubic invariants in ranks 0..4: [1, 0, 0, 0, 1]
tensor separation, largest error: 2.3e-14
rotation average, largest error: 4.4e-15
18-state k.p vs gammas, largest error: 2.7e-05
mean-square splitting, largest error: 8.9e-16
couplings E_P, E_Q, E_R (eV): 20.0 15.0 8.0
Si: rough levels E_s, E_p, E_d (eV): 4.0 3.4 9.0
Si: strengths a, h, g = 5.000, 4.412, 0.889
Si: gamma1, 2, 3 = 4.200, 0.394, 1.420
Si: gamma3 - gamma2 = 1.026
Si: mu = 0.481, delta = 0.244
Si: delta/mu = 0.508
Si: cubic share w = 19.9 %
Si: gamma3/gamma2 = 3.60
Si: heavy mass 100, 111 (m0) = 0.293, 0.736
Si: heavy larger/smaller mass = 2.51
Si: light mass 100, 111 (m0) = 0.200, 0.142
Si: light larger/smaller mass = 1.41
GaAs: rough levels E_s, E_p, E_d (eV): 1.5 4.5 9.0
GaAs: strengths a, h, g = 13.333, 3.333, 0.889
GaAs: gamma1, 2, 3 = 6.259, 1.963, 2.630
GaAs: gamma3 - gamma2 = 0.667
GaAs: mu = 0.755, delta = 0.107
GaAs: delta/mu = 0.141
GaAs: cubic share w = 1.9 %
GaAs: gamma3/gamma2 = 1.34
GaAs: heavy mass 100, 111 (m0) = 0.429, 1.000
GaAs: heavy larger/smaller mass = 2.33
GaAs: light mass 100, 111 (m0) = 0.098, 0.087
GaAs: light larger/smaller mass = 1.13
Si with GaAs s level: delta/mu = 0.214
Si with GaAs s level: w = 4.2 %
Si with GaAs p level: delta/mu = 0.342
Si with GaAs p level: w = 10.1 %
Si: w, inputs +-10 %: 7.0 to 38.6 %
GaAs: w, inputs +-10 %: 0.4 to 5.7 %
```
